# Oxidant diffusion in a growing oxide on a fixed interval

## 1. A diffusion region that grows

A silicon wafer in hot steam is covered by an oxide film. Water dissolves at the outer surface, diffuses through the film and reacts at the silicon, where new oxide forms. The diffusing species thus lengthens its own path. The Deal–Grove law treats the concentration profile as steady at each instant, although the film is never steady. How large is the error, and how can the moving-boundary problem be solved without that assumption?

Let $Y$ be the depth below the outer surface of a planar oxide of thickness $X(t)$. We use the frame in which oxide already formed is at rest. Oxide occupies more volume than the silicon it replaces, so in the wafer frame the old film is pushed outward, but as a rigid body. In our frame there is no flow term, and the dissolved concentration $C(Y,t)$ obeys

$$C_t=D\,C_{YY},\qquad 0<Y<X(t), \tag{1}$$

with constant diffusivity $D$. Subscripts $t,Y$ denote derivatives. At the outer surface, oxidant enters in proportion to the departure from the solubility $C^*$:

$$-D\,C_Y=h\,(C^*-C)\quad\text{at }Y=0. \tag{2}$$

At the silicon the reaction consumes $kC_i$ molecules per area and time, where $C_i=C(X,t)$. If a unit volume of oxide binds $N$ oxidant molecules, then

$$N\dot X=kC_i. \tag{3}$$

The arriving flux has a second task. In a time $dt$ a layer $\dot X\,dt$ is added to the diffusion region and must hold dissolved oxidant at concentration $C_i$. Hence

$$-D\,C_Y=(k+\dot X)\,C_i\quad\text{at }Y=X. \tag{4}$$

## 2. One small parameter

Take $L=D/k$ as the unit of length and define

$$x=\frac XL,\quad y=\frac YL,\quad u=\frac C{C^*},\quad \varepsilon=\frac{C^*}N,\quad b=\frac kh,\quad T=\frac{\varepsilon D t}{L^2}.$$

The factor $\varepsilon$ in $T$ makes growth take place over times of order one. Since $\dot X=(\varepsilon D/L)\,x'=\varepsilon k\,x'$, with a prime for $d/dT$, equation (3) becomes $N\varepsilon k x'=kC^*u_i$. Because $N\varepsilon=C^*$, the full set is

$$\varepsilon u_T=u_{yy},\qquad x'=u_i, \tag{5}$$
$$-b\,u_y=g-u\ \ (y=0),\qquad -u_y=u_i(1+\varepsilon u_i)\ \ (y=x). \tag{6}$$

For a constant ambient $g=1$; a supply $g(T)$ that varies will serve as a test. The ratio $\varepsilon$ compares dissolved with bound oxidant. It multiplies both effects of unsteadiness: the storage term in (5) and the filling term in (6).

## 3. Mapping to a fixed interval

Put $s=y/x(T)$ and $U(s,T)=u(y,T)$. At fixed $s$ the point $y=sx$ moves with speed $sx'$, so

$$U_T=u_T+s x' u_y,\qquad u_y=\frac{U_s}{x},\qquad u_{yy}=\frac{U_{ss}}{x^2}.$$

Solving the first relation for $u_T$, inserting it in (5) and multiplying by $x^2$ gives

$$\varepsilon x^2U_T=U_{ss}+\varepsilon\,s\,x\,x'\,U_s,\qquad 0<s<1, \tag{7}$$
$$bU_s(0)=-x(g-U_0),\qquad U_s(1)=-xU_i(1+\varepsilon U_i). \tag{8}$$

The first-derivative term in (7) is no material flow. It arises because the nodes spread out as the film grows. The domain is now fixed, at the price of coefficients that depend on the unknown $x$. The map needs $x>0$, so a run starts from a finite oxide.

## 4. Discretization

**Space.** Let $s_j=\tfrac12(1-\cos\theta_j)$ with $\theta_j=\pi j/n$, $j=0,\dots,n$, and represent $U$ by the polynomial through its nodal values. With $\ell(s)=\prod_m(s-s_m)$ and $w_j=1/\ell'(s_j)$, the basis polynomial that is one at $s_j$ and zero at the other nodes is $\ell_j=w_j\,\ell(s)/(s-s_j)$. At another node $\ell(s_i)=0$, so only the derivative of $\ell$ survives:

$$G_{ij}=\ell_j'(s_i)=\frac{w_j/w_i}{s_i-s_j}\quad(i\ne j),\qquad G_{ii}=-\sum_{j\neq i}G_{ij}. \tag{9}$$

The diagonal follows because the derivative of a constant is zero.

The weights are simple. In $c=\cos\theta=1-2s$, $\ell$ is proportional to $\sin\theta\sin n\theta$, a polynomial in $c$ with the right zeros. Its $c$-derivative is $-(\cos\theta\sin n\theta+n\sin\theta\cos n\theta)/\sin\theta$. This equals $-n(-1)^j$ at inner nodes and twice that at the two ends, where the first term contributes equally. Common factors cancel in (9), so one may take $w_j=(-1)^j$, halved at the ends.

**End values.** The boundary conditions determine $U_0$ and $U_n=U_i$ from the inner values. Let $R_i=\sum_{j=1}^{n-1}G_{ij}U_j$. The first condition in (8) reads $b(G_{00}U_0+G_{0n}U_n+R_0)=-xg+xU_0$, hence

$$U_0=p+rU_n,\quad p=\frac{-xg-bR_0}{bG_{00}-x},\quad r=\frac{-bG_{0n}}{bG_{00}-x}. \tag{10}$$

The denominator cannot vanish, since $G_{00}=-\sum_{m\ge1}1/s_m<0$. Inserting (10) in the second condition gives $\alpha U_n^2+\beta U_n+\gamma=0$ with

$$\alpha=\varepsilon x,\quad \beta=G_{n0}r+G_{nn}+x,\quad \gamma=G_{n0}p+R_n,$$
$$U_n=\frac{-2\gamma}{\beta+\sqrt{\beta^2-4\alpha\gamma}}. \tag{11}$$

This is the root that stays finite as $\varepsilon\to0$, written so that no nearly equal numbers are subtracted.

**Time.** The unknowns are the inner $U_j$ and $x$. Equation (7) at the inner nodes gives $U_j'$, and $x'=U_n$. For $x$ of order one or more, diffusion relaxes the profile at rates of order $1/(\varepsilon x^2)$ and faster, while growth is slower by a factor of order $\varepsilon$. In a thinner film with limited surface supply the slowest mode can lie well below $1/(\varepsilon x^2)$, but the faster modes remain. An explicit method would be tied to the fast rates long after they had ceased to matter.

We use the three-stage Radau method. In each step of length $\Delta$, a cubic polynomial in time satisfies the differential equations at the fractions $(4-\sqrt6)/10$, $(4+\sqrt6)/10$ and $1$ of the step; Newton iteration solves the resulting equations. For a mode $v'=-\Lambda v$ with $\Lambda\Delta\to\infty$, the conditions force the cubic to vanish at these three points. The last is the end of the step, so fast modes are damped rather than carried along.

**Start.** A linear profile that meets both boundary conditions for $g=1$ is $u=w+w(1+\varepsilon w)(x_0-y)$. The outer condition then requires

$$\varepsilon(x_0+b)w^2+(1+b+x_0)w-1=0, \tag{12}$$

whose positive root is taken.

## 5. An exact solution at finite $\varepsilon$

A test should exercise the mapping term and the filling term when neither is small. Suppose that the supply rises so that growth is uniform, $x=x_0+wT$. Try $u=P+Qe^{\kappa(x-y)}$. Then $\varepsilon u_T=\varepsilon\kappa wQe^{\kappa(x-y)}$ and $u_{yy}=\kappa^2Qe^{\kappa(x-y)}$, so $\kappa=\varepsilon w$. At the interface $u_i=P+Q=w$, and the flux condition is $\varepsilon wQ=w(1+\varepsilon w)$. Thus $Q=(1+\varepsilon w)/\varepsilon$, $P=-1/\varepsilon$, and

$$u=\frac{(1+\varepsilon w)e^{\varepsilon w(x-y)}-1}{\varepsilon}. \tag{13}$$

The required supply follows from (6): $g=u(0,T)+b\,w(1+\varepsilon w)e^{\varepsilon wx}$. As $\varepsilon\to0$, (13) becomes the straight line $w+w(x-y)$.

For $\varepsilon=0.5$, $b=0.3$, $x_0=0.2$, $w=0.4$ and $T=5$, the exact final thickness is $2.2$. With 20 intervals the computed value has a relative error of $3\times10^{-13}$; with four intervals it is $1.4\times10^{-6}$. Removing the mapping term from (7) raises the error to 3.7%, and removing the filling term from (8) raises it to 6.9%. Both terms are therefore needed at this $\varepsilon$. The smallest error is no general accuracy figure, because a thickness linear in time is an easy motion for the time stepping.

## 6. An integral law and the Deal–Grove limit

For constant supply, $g=1$, define the weighted content

$$M(T)=\int_0^{x}u\,(b+y)\,dy. \tag{14}$$

The weight is the resistance between the gas and depth $y$: $b$ for the surface and $y$ for the oxide. Differentiating, including the moving upper limit, and using (5),

$$\varepsilon M'=\varepsilon x'u_i(b+x)+\int_0^x u_{yy}(b+y)\,dy.$$

Integration by parts turns the last integral into

$$u_y(x)(b+x)-b\,u_y(0)-u_i+u_0.$$

The boundary conditions give $u_y(x)=-u_i(1+\varepsilon u_i)$ and $-b\,u_y(0)=1-u_0$. Here $u_0$ cancels, and so do the terms $\pm\varepsilon u_i^2(b+x)$, because $x'=u_i$. What remains is

$$\varepsilon M'=1-(1+b+x)\,x'. \tag{15}$$

Integrating from the start, with brackets for final minus initial value,

$$T=\Big[\tfrac12x^2+(1+b)x\Big]+\varepsilon\,[M]. \tag{16}$$

Multiplication by $2L^2$ restores the units:

$$X^2+AX+\frac2N\int_0^XC\Big(Y+\frac Dh\Big)dY=Bt+\text{const}, \tag{17}$$
$$A=2D\Big(\frac1k+\frac1h\Big),\qquad B=\frac{2DC^*}{N}.$$

Within this model (17) holds for any $\varepsilon$. Without the integral it is the Deal–Grove law.

The integral can be bounded if $0\le u\le1$ initially, for then $u$ stays in that range. To see this, suppose that $v=u-\delta T$, with small $\delta>0$, reached a new maximum above one. At an inner point $v_T\ge0$ and $v_{yy}\le0$, which contradicts $\varepsilon v_T=v_{yy}-\varepsilon\delta$. At $y=0$, $u>1$ gives $u_y>0$ by (6), so larger values lie inside; for $b=0$ the value there is fixed at one. At $y=x$, $u_y<0$, and again larger values lie inside. Letting $\delta\to0$ gives $u\le1$.

For the lower bound take $v=u+\delta T$ and a first negative minimum. Inside, $v_T\le0$ and $v_{yy}\ge0$ contradict $\varepsilon v_T=v_{yy}+\varepsilon\delta$. At $y=0$, $u<0$ gives $u_y<0$; at $y=x$, a small negative $u$ gives $u_y>0$. In both cases lower values lie inside.

Therefore $0\le M\le\tfrac12x^2+bx$, and the Deal–Grove time $T_{DG}=[\tfrac12x^2+(1+b)x]$ obeys

$$-\varepsilon\big(\tfrac12x_0^2+bx_0\big)\le T-T_{DG}\le\varepsilon\big(\tfrac12x^2+bx\big). \tag{18}$$

At fixed $x$, $x_0$ and $b$ both bounds vanish as $\varepsilon\to0$. This is the Deal–Grove limit: dissolved oxidant is scarce compared with bound oxidant.

Collocation enforces (7) at the nodes, not the balance (16), so (16) is a real check. Take $\varepsilon=0.5$, $b=0.1$, $x_0=1$ and $T=4$. From the profile (12) the film reaches $x=2.2738$, for which $T_{DG}=3.486$; adding $\varepsilon[M]$ restores $4.000000$. If the initial oxide holds no dissolved water, $x=2.2260$ and $T_{DG}=3.326$, and (16) again returns $4.000000$. The second film is thinner because its old oxide must first be filled. Both runs satisfy the bounds (18).

## 7. The first correction

As $\varepsilon\to0$ the profile becomes straight. Let $z=1+b+x$. The flux equals $u_i$ everywhere, so $1-u_0=bu_i$ and $u_0-u_i=xu_i$. Adding these gives $u_i=1/z$, and hence $u=1-(b+y)/z$. With $q=b+y$, which runs from $b$ to $z-1$,

$$M\simeq\int_b^{z-1}\Big(q-\frac{q^2}{z}\Big)dq=\frac{(z-1)^2-b^2}{2}-\frac{(z-1)^3-b^3}{3z}.$$

Expanding the powers, the terms linear in $z$ cancel:

$$M\simeq\frac{z^2}{6}-\frac{1+b^2}{2}+\frac{1+b^3}{3z}. \tag{19}$$

Now $M'=(dM/dz)\,x'$ with $x'\simeq1/z$ to leading order. Equation (15) then gives, after the initial profile has relaxed,

$$x'\simeq\frac1z\Big[1-\frac\varepsilon3\Big(1-\frac{1+b^3}{z^3}\Big)\Big]. \tag{20}$$

In a thick film the rate at given thickness is lowered by the fraction $\varepsilon/3$. In a vanishingly thin film, $z=1+b$ and the fraction is $\varepsilon b/(1+b)^2$. It is zero when surface supply is unlimited, because there is then no resistance through which the filling flux must be drawn.

For $b=0.1$, $x_0=0.2$ and $T=8$, the errors in the predicted time are:

| $\varepsilon$ | $T-T_{DG}$ | after (19) |
|---|---|---|
| 0.2 | 0.4552 | $-1.28\times10^{-2}$ |
| 0.05 | 0.1216 | $-8.8\times10^{-4}$ |
| 0.0125 | 0.0309 | $-5.7\times10^{-5}$ |

The last column subtracts $\varepsilon[M]$ evaluated with (19). Between the last two rows the observed orders are 0.99 and 1.98. The Deal–Grove error is thus first order in $\varepsilon$ here, and the corrected error second order.

## 8. Thick oxide at any $\varepsilon$

When $x\gg1$ and $x\gg b$, diffusion controls growth: $C\to C^*$ outside and $C_i\to0$ at the silicon. Let $\xi=Y/(2\sqrt{Dt})$ and $C=C^*f(\xi)$. Equation (1) becomes $f''+2\xi f'=0$, so $f'\propto e^{-\xi^2}$. With $X=2\lambda\sqrt{Dt}$,

$$f=1-\frac{\operatorname{erf}\xi}{\operatorname{erf}\lambda}.$$

The filling flux $\dot XC_i$ vanishes in this limit, so $N\dot X=-DC_Y$, or

$$N\lambda\sqrt{\frac Dt}=C^*\sqrt{\frac Dt}\,\frac{e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda}
\;\Rightarrow\;\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon. \tag{21}$$

The parabolic constant is $X^2/t=4\lambda^2D=B\,(2\lambda^2/\varepsilon)$. For small $\lambda$ the left side of (21) is $2\lambda^2(1+\lambda^2)(1-\lambda^2/3)\simeq2\lambda^2(1+\tfrac23\lambda^2)$. Hence $2\lambda^2\simeq\varepsilon(1-\varepsilon/3)$, in agreement with (20).

At $\varepsilon=0.5$, (21) gives $\lambda=0.4648$ and a ratio of $0.8641$ to $B$. The mapped solver with $b=0$, run to $x=185$, gives the same four digits for $zx'$, which tends to this ratio. The first-order value, $1-\varepsilon/3=0.833$, is visibly too low at so large an $\varepsilon$.

## 9. One hour in steam near 1000 °C

Rough typical inputs for steam near atmospheric pressure are $D=6\times10^4$ nm²/s, $k=500$ nm/s and $C^*=3\times10^{19}$ cm⁻³. We choose $h=100k$, so that surface supply hardly limits growth. Two water molecules are bound per SiO₂ unit, and a density of 2.2 g/cm³ gives $N=4.41\times10^{22}$ cm⁻³. Therefore

$$\varepsilon=\frac{3\times10^{19}}{4.41\times10^{22}}=6.8\times10^{-4},\qquad L=\frac{6\times10^4}{500}=120\ \text{nm},$$
$$A=2(120)(1.01)=242.4\ \text{nm},\qquad B=2D\varepsilon=81.6\ \text{nm}^2/\text{s}=0.294\ \mu\text{m}^2/\text{h}.$$

Starting from 20 nm, the two calculations give:

| time (min) | mapped $X$ (nm) | Deal–Grove (nm) | $C_i/C^*$ |
|---|---|---|---|
| 6 | 100.88 | 100.89 | 0.540 |
| 15 | 184.39 | 184.42 | 0.393 |
| 30 | 287.25 | 287.29 | 0.294 |
| 60 | 438.92 | 438.97 | 0.214 |

The decimals serve to compare two solutions of one model; they do not predict a film to that precision. After an hour Deal–Grove is too thick by 0.056 nm, or $1.3\times10^{-4}$ of the thickness. The thick-film estimate is similar: $X^2$ is lowered by $\varepsilon/3$, hence $X$ by $\varepsilon/6=1.1\times10^{-4}$. The profile is nearly steady because the diffusion time $X^2/D$ is 3.2 s, against an hour of growth. The final rate is 4.4 nm/min. The ratio of molar volumes is 0.442, so the new oxide has consumed $0.442\times418.9=185$ nm of silicon.

A film of roughly 0.4 µm and a parabolic constant of roughly 0.3 µm²/h are in the usual range for this process. A constant $D$ is itself an uncertain assumption, because water reacts with the oxide network. As a simple stand-in, let the diffusivity be $2Du$, whose mean over $0\le u\le1$ is still $D$. The steady flux $q=-2uu_y$ integrates to $u_0^2-u_i^2=qx$. With $u_i=q$ and $u_0=1-bq$,

$$(1-b^2)q^2+(2b+x)q-1=0. \tag{22}$$

Integrating $x'=q$ with $k$ and the mean $D$ held fixed adds 52 nm, or 12%. For $b=0$ and large $x$, (22) gives $q\simeq1/x-1/x^3$, whereas constant $D$ gives $1/(1+x)\simeq1/x-1/x^2$. The parabolic constant is the same, but the reaction slows growth less. The 52 nm rests on keeping the interface rate linear in $u$. If $u$ measures network-bound water and the mobile molecule, which also does the reacting, goes as $u^2$, then $q=u_i^2$, and for $b=0$ the relation $1-u_i^2=qx$ returns $q=1/(1+x)$, the Deal–Grove flux. The figure therefore shows sensitivity to the assumed laws, not the size of an effect in real oxide.

Film stress can also matter. An in-plane compression of 0.1 GPa with no normal stress has a mean pressure of two thirds of that value. With an activation volume of 0.05 nm³, both figures rough, the factor $e^{-pV/k_BT}$ multiplies $D$ by 0.83. If this stress lasted for the whole hour, with $k$ and $C^*$ fixed, the film would be 32 nm thinner. Near 1000 °C viscous flow of the oxide can relax the stress during growth, so the actual effect may be much smaller. A furnace 5 K hotter, with rough activation energies of 0.8 eV for $B$ and 2.0 eV for $B/A$, adds 11 nm.

Even this last change is about 200 times the moving-boundary correction. For these inputs, better material laws would improve the prediction more than replacing the steady profile. The steady profile becomes inaccurate when $\varepsilon$ is not small and the film is thick; in a thin film with $b\ll1$ or $b\gg1$ the fraction in (20) stays far below $\varepsilon/3$. It also fails when the ambient changes within the relaxation time of the profile, which is of order $X^2/D$ unless the film is thin compared with both $D/k$ and $D/h$. The mapped solver covers both cases. Equations (1)–(4) describe a planar film; curved or patterned oxide needs a geometry and a stress calculation that they do not contain. The numerical output gives further digits.

## Computed values

```
CONSTANT-RATE TEST (scaled units)
eps, b, x0, w, T: 0.5, 0.3, 0.2, 0.4, 5.0
exact final thickness: 2.2000
relative error, 20 intervals: 3.1e-13
relative error, 4 intervals: 1.4e-06
error without mapping term: 0.0369
error without filling term: 0.0686
INTEGRAL LAW (scaled units)
eps, b, x0, T: 0.5, 0.1, 1.0, 4.0
filled: x=2.27384, Deal-Grove T=3.48640
  T from integral law=4.000000
empty: x=2.22598, Deal-Grove T=3.32608
  T from integral law=4.000000
LIMIT eps -> 0 (scaled units)
b, x0, T: 0.1, 0.2, 8.0
eps=0.2: time error 0.455156, after correction -1.28e-02
eps=0.05: time error 0.121586, after correction -8.82e-04
eps=0.0125: time error 0.030933, after correction -5.65e-05
orders in eps: 0.987 and 1.981
THICK-OXIDE LIMIT
eps=0.5: lambda=0.46479, x reached=184.9
parabolic constant / B: exact 0.86410, solver 0.86410
STEAM OXIDATION, 1000 C (rough inputs)
D=60000 nm^2/s, k=500 nm/s, h=50000 nm/s
C*=3.0e+19 cm^-3, N=4.410e+22 cm^-3
oxide density=2.2 g/cm^3, start=20 nm
eps=6.802e-04, b=0.01, D/k=120 nm
A=242.4 nm, B=81.63 nm^2/s = 0.294 um^2/h
6 min: X=100.877 nm, Deal-Grove=100.887 nm, C_i/C*=0.5403
15 min: X=184.393 nm, Deal-Grove=184.416 nm, C_i/C*=0.3926
30 min: X=287.254 nm, Deal-Grove=287.290 nm, C_i/C*=0.2937
60 min: X=438.915 nm, Deal-Grove=438.971 nm, C_i/C*=0.2142
Deal-Grove excess at 60 min: 0.0558 nm
growth rate at 60 min: 4.371 nm/min
diffusion time X^2/D at 60 min: 3.21 s
silicon used per oxide thickness: 0.442
silicon consumed by new oxide: 185.0 nm
NEGLECTED EFFECTS: thickness change at 60 min
diffusivity proportional to C: +52.1 nm
film stress 0.1 GPa, volume 0.05 nm^3: D x 0.827
  thickness change: -31.7 nm
5 K hotter (0.8 eV for B, 2.0 eV for B/A): +11.4 nm
```
